# How the Choice of Interface Plane Changes an Extrapolated Potential Lineup

## Problem

A periodic stack of polar GaN and AlN layers is described by a one-dimensional electrostatic potential, averaged over planes parallel to the interfaces and then over the bilayer periods. The averaged electron potential energy $V(z)$ is a straight line in the middle of each layer, but the two lines have different slopes. To obtain a potential lineup, each line is extrapolated to a chosen interface plane and the two values are subtracted.

The fields in AlN and GaN differ by $1$ V/nm, and two reasonable choices of the interface plane lie $0.1$ nm apart.

1. Estimate how much the lineup depends on this choice.
2. Find the change exactly, with its sign, and trace it to the interface charge.
3. Evaluate it for the model stack below, at one interface and for the mean of the two interfaces in a period.
4. Decide how far the result survives when the fields are not quite uniform.

The stack has ten GaN bilayers of height $0.26$ nm and ten AlN bilayers of height $0.25$ nm, so the layer widths are $w_G=2.60$ nm and $w_A=2.50$ nm. GaN occupies $0<z<w_G$, and AlN follows on its right. Each bilayer carries a positive Gaussian sheet of charge $Q=90\,e/\mathrm{nm}^2$ and width $s_+=0.020$ nm, and an equal negative one of width $s_G=0.060$ nm in GaN or $s_A=0.058$ nm in AlN. In GaN the negative sheet is displaced by $\delta=1.597\times10^{-4}$ nm towards $-z$, which polarizes the layer along $+z$. The displacement is chosen so that the fields differ by $1$ V/nm; the other values are round. All are model parameters for the total charge, including its electronic response, and not a computed density.

The electron has charge $-e$, with $e>0$. Thus $V=-e\phi$, and $E=-d\phi/dz$ gives
$$\frac{dV}{dz}=eE .$$
The algebra uses Gaussian units. A field of $1$ V/nm makes $V$ rise by $1$ eV per nanometre.

## First estimate by scaling

Moving a distance $d$ in a field $E$ changes an electron's potential energy by an amount of order $eEd$. The layers have nearly equal widths, and a periodic potential must return to its starting value after one period. The field difference is therefore shared roughly equally, with about $0.5$ V/nm in each layer and opposite signs. Each extrapolated value then changes by
$$e\times0.5\ \mathrm{V/nm}\times0.1\ \mathrm{nm}\approx0.05\ \mathrm{eV}.$$

The lineup is a difference of two such values. Because the fields have opposite signs, the two contributions add, and the change is expected to be about $0.1$ eV in magnitude. The estimate leaves open whether the averaging length or the detailed shape of the interface charge enters.

## Exact solution

### The two straight lines

Let L and R denote the layers to the left and right of an interface. Continue their lines beyond the regions where they were fitted:
$$V_L(z)=a_L+eE_Lz,\qquad V_R(z)=a_R+eE_Rz .$$
The lineup at the plane $z_0$ is
$$D(z_0)=V_R(z_0)-V_L(z_0)=a_R-a_L+e(E_R-E_L)z_0 .$$
Now move the plane by $d$, with the charge density and both lines held fixed:
$$D(z_0+d)=a_R-a_L+e(E_R-E_L)(z_0+d).$$
On subtraction the intercepts and the terms in $z_0$ cancel, leaving
$$\boxed{D(z_0+d)-D(z_0)=e(E_R-E_L)d}.$$
For $E_R-E_L=1$ V/nm and $d=0.1$ nm,
$$e\times1\ \mathrm{V/nm}\times0.1\ \mathrm{nm}=0.1\ \mathrm{eV}.$$

For straight lines this holds for any $d$, not merely a small one. Here $0.1$ nm is the distance between two candidate planes. If the plane is instead uncertain by $\pm0.1$ nm, the lineup is uncertain by $\pm0.1$ eV, a full range of $0.2$ eV.

The true potential has not changed. Either plane describes the same two lines if it is used together with its own lineup. An error arises when a lineup extracted at one plane is inserted into an abrupt-interface model at another. For a single interface with the fields held fixed, the whole potential of one layer is then shifted by $0.1$ eV relative to the other. In a periodic model with the error at one interface, both fields readjust by $0.1$ eV over one period, about $0.02$ V/nm for the stack below, and the layer centres shift against each other by about $0.05$ eV.

A band offset adds to $D$ the difference of the band-edge energies, each measured from the mean potential of its own bulk material. With these bulk terms fixed, the offset changes by the same $0.1$ eV.

### The interface charge behind the change

Let $\rho(z)$ be the averaged total charge density. Poisson's equation, $dE/dz=4\pi\rho$, combined with $V'=eE$ gives
$$V''=4\pi e\rho .$$
Choose $z_a$ in the straight part of the left layer and $z_b$ in that of the right layer. One integration gives
$$e(E_R-E_L)=4\pi e\sigma,\qquad \sigma=\int_{z_a}^{z_b}\rho\,dz .$$
Unequal fields therefore mean a net interface charge.

For the lineup itself, consider
$$g(z)=(z-z_0)V'(z)-V(z).$$
Its derivative is
$$g'=V'+(z-z_0)V''-V'=(z-z_0)V'' .$$
At $z_b$, the combination $V(z_b)-(z_b-z_0)V'(z_b)$ is the right-hand line continued to $z_0$, so $g(z_b)=-V_R(z_0)$. In the same way $g(z_a)=-V_L(z_0)$. Integrating $g'$ from $z_a$ to $z_b$ gives
$$-V_R(z_0)+V_L(z_0)=4\pi e\int_{z_a}^{z_b}(z-z_0)\rho\,dz,$$
and hence
$$D(z_0)=-4\pi e\int_{z_a}^{z_b}(z-z_0)\rho\,dz .$$

The lineup is thus set by a dipole moment per area, and a dipole moment depends on its origin when the net charge is not zero. With the centroid $z_c=\sigma^{-1}\int z\rho\,dz$, the integral equals $\sigma(z_c-z_0)$, so
$$D(z_0)=4\pi e\sigma(z_0-z_c)=e(E_R-E_L)(z_0-z_c).$$
For unequal fields there is a plane, $z_0=z_c$, at which the lineup vanishes. The value of a lineup therefore has no meaning until the plane is named. If the fields are equal, $\sigma=0$ and the centroid is undefined, but the dipole moment and the lineup no longer depend on the plane.

Smoothing does not remove the ambiguity. A normalized symmetric filter $f(u)$ turns a straight line into
$$\int f(u)\,[a+b(z-u)]\,du=a+bz,$$
because $\int f\,du=1$ and $\int uf\,du=0$. The fitted lines are unchanged as long as the filter removes the bilayer oscillations of both materials and does not carry the interface region into the fitting windows.

### The model stack

The displaced negative charge gives GaN a polarization
$$P=\frac{Q\delta}{0.26\ \mathrm{nm}}=\frac{90\times1.597\times10^{-4}}{0.26}\,\frac{e}{\mathrm{nm}^2}\approx0.0553\,\frac{e}{\mathrm{nm}^2}.$$
It points along $+z$ and ends at the right-hand GaN face, where it leaves the positive charge $\sigma=P$. With $4\pi e^2=18.095$ eV nm,
$$e(E_A-E_G)=18.095\times0.0553\ \mathrm{eV/nm}\approx1.00\ \mathrm{eV/nm}.$$
This field difference is $10$ MV/cm, and the total interface charge is $0.885\ \mu\mathrm{C/cm}^2$. This is the screened charge. In a real stack the polarization discontinuity that produces it is larger by roughly the relative permittivity, about ten times.

The separate fields follow from periodicity. At the cell boundaries the lineup, taken as AlN minus GaN, is the same at both interfaces of this model, as shown below. Its two steps cancel around a period, so
$$E_Gw_G+E_Aw_A=0 .$$
Substituting $E_A=E_G+1$ V/nm gives
$$E_G=-\frac{2.50}{5.10}\ \mathrm{V/nm}=-0.490\ \mathrm{V/nm},\qquad E_A=\frac{2.60}{5.10}\ \mathrm{V/nm}=0.510\ \mathrm{V/nm}.$$

The lineup at the cell boundary $z_0=2.60$ nm has two possible sources. Separate the charge of each GaN cell into a point dipole at the cell centre and a remainder without net charge or dipole.

Averaged over one cell height, the point dipoles form a uniform polarization that ends at the cell boundary. Its bound charge sits on that plane and has no first moment about it. The second average is symmetric and does not alter this. The polarization therefore contributes nothing to the lineup at either cell boundary.

The remainder shifts the mean potential of the layer. One such sheet produces a potential energy $V_1$ that vanishes on both sides. Integrating by parts twice, with vanishing boundary terms and $z$ measured from the cell centre,
$$\int V_1\,dz=\frac12\int z^2V_1''\,dz=2\pi e\int z^2\rho_1\,dz .$$
For sheets repeated with period $c$, the mean is this integral divided by $c$:
$$\bar V=\frac{4\pi e^2}{2c}\,\frac{Q}{e}\,(s_+^2-s_-^2-\delta^2),$$
where $s_-$ is the width of the negative sheet. The $\delta^2$ term is present in GaN alone and adds about $10^{-4}$ eV to the lineup. Without it,
$$\bar V_G=\frac{18.095\times90\times(0.0004-0.0036)}{0.52}\ \mathrm{eV}=-10.022\ \mathrm{eV},$$
$$\bar V_A=\frac{18.095\times90\times(0.0004-0.003364)}{0.50}\ \mathrm{eV}=-9.654\ \mathrm{eV}.$$
Their difference gives $D\approx0.368$ eV at the cell boundary.

The same lineup was also obtained numerically. Poisson's equation was solved for the microscopic charge, whose potential energy swings by $26$ eV. The result was averaged over one GaN and one AlN bilayer height, and lines were fitted within $0.4$ nm of each layer centre. Extrapolation gave

- $0.3679$ eV at $z_0=2.60$ nm;
- $0.4679$ eV at $z_0=2.70$ nm.

The difference is $0.1000$ eV. Repeating the whole average a second time left both lineups unchanged to within $10^{-6}$ eV. With the GaN polarization removed, the lineup was $0.3678$ eV and did not change with the plane.

The charge centroid lies at $2.232$ nm, which is $0.368$ nm inside GaN. This does not mean that a thin sheet of charge sits there. The interface has a small net charge together with a dipole from the different mean potentials, and their ratio sets the centroid. At that plane the extrapolated lineup is zero, although the two materials still have different mean potentials.

### Both interfaces of a period

Take the lineup as AlN minus GaN at the left-hand interface too, using the periodic copy of the AlN line. At both interfaces its derivative with respect to the plane position is $e(E_A-E_G)$. If the right and left planes move by $d_r$ and $d_l$, the mean lineup changes by
$$\Delta\bar D=e(E_A-E_G)\frac{d_r+d_l}{2}.$$
Moving the planes oppositely, $d_r=0.1$ nm and $d_l=-0.1$ nm, assigns more width to GaN symmetrically and leaves the mean unchanged. Moving both by $+0.1$ nm changes it by $0.1$ eV. Averaging the two interfaces thus removes the first kind of uncertainty but not the second.

### When the fields are not uniform

Suppose GaN contains $10^{19}\ \mathrm{cm}^{-3}=0.01\ \mathrm{nm}^{-3}$ uncompensated positive donors and has a relative permittivity of $10$, both rough values. Its potential energy then has the curvature
$$\kappa=\frac{18.095\times0.01}{10}\ \mathrm{eV/nm^2}=0.0181\ \mathrm{eV/nm^2}.$$
Measure $x$ from the layer centre and hold the field there fixed. The added term is $\kappa x^2/2$. A least-squares line over $|x|\le h$ has no added slope, by symmetry, and its constant is the mean of the added term, $\kappa h^2/6$. At a distance $\ell$ the continued parabola lies above the line by
$$\Delta V=\frac{\kappa}{2}\left(\ell^2-\frac{h^2}{3}\right).$$
With $\ell=1.30$ nm and $h=0.4$ nm this is $0.015$ eV. The fitted line puts GaN too low, which by itself makes the AlN-minus-GaN lineup too high by this amount. A periodic stack must also hold compensating negative charge, which is left out here. If that charge were spread through AlN, it would bend the potential there too and add an error of similar size and the same sign.

Moving the plane by $d=0.1$ nm away from the GaN centre increases the discrepancy by
$$\kappa\left(\ell d+\frac{d^2}{2}\right)=0.0181\times0.135\ \mathrm{eV}\approx0.0024\ \mathrm{eV}.$$
This is about $2\%$ of the $0.1$ eV change, and it counts the GaN side alone. If the compensating charge is spread through AlN, the same move brings the plane nearer the AlN centre and reduces the AlN discrepancy by about $0.0023$ eV, so the net change is only about $0.0002$ eV. At this doping, curvature affects the lineup itself more than its sensitivity to the plane.

An error in a fitted slope acts similarly. If $1\%$ of the field difference, $0.010$ V/nm, is assigned wrongly to the GaN line while its value at the layer centre is held fixed, the lineup errs by $0.010\times1.30=0.013$ eV. The change between the two planes errs by $0.001$ eV.

## Comparison

The estimate gave about $0.05$ eV for each line and about $0.1$ eV for the lineup. The exact solution gives $0.049$ eV for the GaN line, which falls, and $0.051$ eV for the AlN line, which rises. They add because the fields have opposite signs. Two layers with fields of $0.5$ V/nm in the same direction would give the same estimate for each line but no change in the lineup. The field difference is therefore the controlling quantity. Neither the filter nor the shape of the interface charge enters the change, although that shape does affect the lineup at a given plane.

The parameters lie in the range of real polar GaN/AlN stacks, where fields of several MV/cm in each layer are typical. The ambiguity of $0.1$ nm is also natural: neighbouring Ga and N planes along the polar axis are roughly $0.2$ nm apart at their wider spacing, so a midpoint differs from either plane by about $0.1$ nm. The lineup of $0.37$ eV, by contrast, follows from the chosen Gaussian widths and does not predict the real interface.

Real interfaces also break the assumption of one flat plane. On a terrace wide enough for the one-dimensional description, a step of one GaN bilayer moves the interface by $0.26$ nm. If the field difference stays at $1$ V/nm, the lineup referred to a fixed plane changes by $0.26$ eV in magnitude, more than the original ambiguity.

The fields must also be sustainable. The potential energy changes by $1.27$ eV across GaN, less than its gap of roughly $3.4$ eV. With confinement ignored and the straight line continued to both faces, the lowest conduction edge remains $2.1$ eV above the highest valence edge in that layer, so direct tunnelling between them has no final state at the same energy. At $300$ K the factor $\exp[-2.1\ \mathrm{eV}/(2k_BT)]$ is of order $10^{-18}$, which makes thermal carriers across this reduced gap negligible. Thick GaN breaks down by avalanche at a few MV/cm, but an avalanche requires carriers to gain at least the gap energy, and the drop across this thin layer alone does not supply it. An electron entering GaN from the AlN conduction band also gains the band offset, roughly $2$ eV, which brings its energy near the gap, so this argument does not cover current driven across the stack. If both layers were widened in proportion, which keeps the fields the same, the edges would meet at a GaN width of $6.9$ nm. Carrier transfer could then screen the fields, and the slopes would have to be found self-consistently before any lineup is extrapolated.

## Table of computed values

```
GaN bilayer height: 0.26 nm
AlN bilayer height: 0.25 nm
bilayers in each layer: 10
GaN layer width: 2.60 nm
AlN layer width: 2.50 nm
positive charge per bilayer: 90 e/nm^2
width of positive Gaussian: 0.020 nm
width of negative Gaussian, GaN: 0.060 nm
width of negative Gaussian, AlN: 0.058 nm
displacement in GaN: 1.597e-04 nm
4 pi e^2: 18.0951 eV nm
swing of microscopic V: 26.15 eV
half width of fit window: 0.4 nm
field in GaN: -0.4902 V/nm
field in AlN: 0.5098 V/nm
field difference AlN - GaN: 1.0000 V/nm
field difference: 10.000 MV/cm
total interface charge: 0.05526 e/nm^2
total interface charge: 0.8854 uC/cm^2
first plane z0: 2.60 nm
displacement of plane: 0.10 nm
lineup at first plane: 0.3679 eV
lineup at displaced plane: 0.4679 eV
change of lineup: 0.1000 eV
full range for +/- shift: 0.2000 eV
charge centroid, zero lineup: 2.2321 nm
centroid minus first plane: -0.3679 nm
lineup without polarization: 0.3678 eV
its change with plane: 0.0000 eV
mean lineup, planes moved oppositely: 0.0000 eV change
mean lineup, planes moved together: 0.1000 eV change
donor density (rough): 1e+19 cm^-3
relative permittivity (rough): 10
donor curvature of V: 0.0181 eV/nm^2
distance layer centre to plane: 1.30 nm
extrapolation error from donors: 0.0148 eV
its change over the plane shift: 0.0024 eV
1 percent field-difference error: 0.010 V/nm
that error carried to plane: 0.0130 eV
lineup change for one GaN bilayer: 0.2600 eV
GaN gap (rough): 3.4 eV
potential drop across GaN: 1.275 eV
gap minus drop: 2.125 eV
GaN width where drop equals gap, same field: 6.94 nm
temperature: 300 K
thermal factor exp(-(gap-drop)/2kT): 1.4e-18
```
